# Why stress-dependent diffusivity leaves a blocked line's steady stress unchanged: a program that tests the result

```python
# Result under test: in a void-free metal line with both ends blocked and constant
# modulus B, a stress-dependent diffusivity D(sigma) changes the stress transient
# but not the steady stress sigma_T + G*(L/2 - x).
# Symbols: F electron-wind force on an atom (toward +x), Omega atomic volume,
# G = F/Omega, sigma_T initial stress (tension positive), kappa = D*B*Omega/(kT).
# Scaled symbols: y = x/L, s = (sigma - sigma_T)/(G*L), time in L^2/kappa(sigma_T),
# p = Omega*G*L/(kT), so that D(sigma)/D(sigma_T) = exp(p*s).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import j0, y0

PI = np.pi


def exponential(p):
    return lambda s: np.exp(p * s)


def make_rate(mobility, n=120, wind=None, through=0.0, store=0.0):
    """Finite-volume ds/dt; 'wind' is the mobility acting on the wind term."""
    h = 1.0 / n
    volume = np.full(n + 1, h)
    volume[[0, -1]] = h / 2
    wind = mobility if wind is None else wind

    def rate(t, s):
        middle = (s[1:] + s[:-1]) / 2
        flux = mobility(middle) * np.diff(s) / h + wind(middle)
        flux = np.concatenate([[through], flux, [through]])
        return np.diff(flux) / volume / (1 + store * s)
    return rate


def evolve(times, mobility, n=120, start=None, **options):
    start = np.zeros(n + 1) if start is None else start
    result = solve_ivp(make_rate(mobility, n, **options), (0, times[-1]), start,
                       method="LSODA", t_eval=times, rtol=1e-9, atol=1e-11,
                       lband=1, uband=1)
    assert result.success
    return result.y


# ---------------- example: copper line in low-k, rough assumed values ----------
kB, e = const.k, const.e
T = 573.0
L = 30e-6
j = 1e10
rho = 4e-8
Z = 1.0
Omega = 0.0118e-27
B = 10e9
D_zero = 1e-16
sigma_T = 100e6
kT = kB * T
F = Z * e * rho * j
G = F / Omega
span = G * L
p = Omega * span / kT
speedup = np.exp(Omega * sigma_T / kT)
kappa_zero = D_zero * B * Omega / kT
kappa_T = kappa_zero * speedup
unit_time = L**2 / kappa_T

# ---------------- atom-exchange model in SI units ------------------------------
boxes = 60
dx = L / boxes
centres = (np.arange(boxes) + 0.5) * dx


def exchange_model(times, activation_volume):
    """Atoms hop between boxes; forward and reverse hops share one barrier."""
    def rate(t, excess):
        stress = sigma_T - B * excess
        middle = (stress[1:] + stress[:-1]) / 2
        D = D_zero * speedup * np.exp(activation_volume * (middle - sigma_T) / kT)
        work = F * dx + Omega * np.diff(stress)
        hops = D / dx**2 * (np.exp(work / (2 * kT)) - np.exp(-work / (2 * kT)))
        hops = np.concatenate([[0.0], hops, [0.0]])
        return -np.diff(hops)
    result = solve_ivp(rate, (0, times[-1]), np.zeros(boxes), method="LSODA",
                       t_eval=times, rtol=1e-9, atol=1e-13, lband=1, uband=1)
    assert result.success
    return sigma_T - B * result.y


check_times = np.array([0.1, 4.0])
hop_varying = exchange_model(check_times * unit_time, Omega)
hop_constant = exchange_model(check_times * unit_time, 0.0)
steady_formula = sigma_T + G * (L / 2 - centres)
for profile in (hop_varying, hop_constant):
    assert np.max(np.abs(profile[:, 1] - steady_formula)) < 1e-5 * span
steady_gap = np.max(np.abs(hop_varying[:, 1] - hop_constant[:, 1]))
transient_gap = np.max(np.abs(hop_varying[:, 0] - hop_constant[:, 0]))
assert transient_gap > 1000 * steady_gap
grid = np.linspace(0, 1, 121)
continuum = evolve(check_times, exponential(p))
on_boxes = sigma_T + span * np.interp(centres / L, grid, continuum[:, 0])
hop_error = np.max(np.abs(on_boxes - hop_varying[:, 0])) / span
assert hop_error < 2e-3

# ---------------- arbitrary diffusivity and arbitrary starting profile ---------
odd_start = 0.3 * np.cos(PI * grid) - 0.2 * np.cos(2 * PI * grid)
odd_end = evolve([12.0], lambda s: 1 + 0.8 * np.sin(9 * s), start=odd_start)[:, -1]
assert np.max(np.abs(odd_end - (0.5 - grid))) < 1e-5

# ---------------- approach to the steady state, strong case p = 3 --------------
strong = 3.0
times = np.linspace(0, 1, 1001)
path = evolve(times, exponential(strong))
assert np.min(np.diff(path[0])) > -1e-7
assert np.max(np.abs(path)) < 0.5 + 1e-7
assert np.min(np.diff(path, axis=0) * 120 + 1) > -1e-6
deviation = path - (0.5 - grid)[:, None]
energy = trapezoid(deviation**2, grid, axis=0)
bound = energy[0] * np.exp(-2 * PI**2 * np.exp(-strong / 2) * times)
assert np.all(energy <= bound * (1 + 1e-6) + 1e-12)
i = 50
slope = np.gradient(deviation[:, i], grid, edge_order=2)
loss = -2 * trapezoid(np.exp(strong * path[:, i]) * slope**2, grid)
measured_loss = (energy[i + 1] - energy[i - 1]) / (times[i + 1] - times[i - 1])
assert abs(measured_loss / loss - 1) < 5e-3


# ---------------- first-order change of the cathode transient ------------------
def first_order_gain(t):
    """d s(0,t)/dp at p = 0 from the cosine expansion of the source term."""
    nodes, weights = np.polynomial.legendre.leggauss(160)
    v, w = (nodes + 1) / 2, weights / 2
    tau, w_tau = t * (1 - v**2), 2 * t * v * w
    odd = np.arange(1, 400, 2)[:, None]
    decay = np.exp(-(odd.T * PI)**2 * tau[:, None])
    s_base = 0.5 - v - decay @ (4 / (odd * PI)**2 * np.cos(odd * PI * v))
    drive = decay @ (4 / (odd * PI) * np.sin(odd * PI * v))
    k = np.arange(2, 61, 2)
    overlap = (s_base * drive * w) @ np.sin(PI * np.outer(v, k))
    memory = np.exp(-(k * PI)**2 * (t - tau)[:, None])
    return np.sum(w_tau[:, None] * 2 * k * PI * memory * overlap)


gain_times = np.array([0.03, 0.1, 0.3])
gain = np.array([first_order_gain(t) for t in gain_times])
plus = evolve(gain_times, exponential(0.2))
minus = evolve(gain_times, exponential(-0.2))
gain_simulated = (plus[0] - minus[0]) / 0.4
assert np.all(gain > 0)
assert np.allclose(gain, gain_simulated, rtol=0.01)
assert np.allclose(plus[-1], -minus[0], atol=1e-6)


# ---------------- slowest relaxation rate --------------------------------------
def slow_rate_series(q):
    return PI**2 - q**2 * (PI**2 / 48 + 1 / 16)


def slow_rate_bessel(q):
    def cross(rate):
        a = 2 * np.sqrt(rate) / q * np.exp(-q / 4)
        b = 2 * np.sqrt(rate) / q * np.exp(q / 4)
        return j0(a) * y0(b) - j0(b) * y0(a)
    guess = slow_rate_series(q)
    return brentq(cross, 0.7 * guess, 1.4 * guess)


def slow_rate_numeric(q, n=120):
    rate = make_rate(exponential(q), n)
    steady = 0.5 - np.linspace(0, 1, n + 1)
    step = 1e-5
    columns = [(rate(0, steady + step * d) - rate(0, steady - step * d)) / (2 * step)
               for d in np.eye(n + 1)]
    values = np.sort(-np.linalg.eigvals(np.array(columns).T).real)
    return values[1]


slow_exact = slow_rate_bessel(p)
assert abs(slow_rate_numeric(p) / slow_exact - 1) < 2e-4
assert abs(slow_rate_numeric(strong) / slow_rate_bessel(strong) - 1) < 1e-3
assert abs(slow_rate_series(p) / slow_exact - 1) < 2e-5


# ---------------- controls: remove one condition at a time ---------------------
def steady_cathode(slope_of_s):
    """Cathode value of the steady profile with zero mean, by shooting."""
    def mean(s_start):
        r = solve_ivp(lambda y, z: [slope_of_s(z[0]), z[0]], (0, 1),
                      [s_start, 0.0], rtol=1e-10, atol=1e-12)
        return r.y[1, -1]
    return brentq(mean, -0.5, 1.0)


def one(s):
    return np.ones_like(s)


partial = evolve([5.0], exponential(p), wind=one)[0, -1]
assert abs(partial - steady_cathode(lambda s: -np.exp(-p * s))) < 1e-4
assert abs(partial - 0.5) > 0.01
leaky = evolve([5.0], exponential(p), through=0.5)[0, -1]
leaky_constant = evolve([5.0], one, through=0.5)[0, -1]
assert abs(leaky - steady_cathode(lambda s: 0.5 * np.exp(-p * s) - 1)) < 1e-4
assert abs(leaky_constant - 0.25) < 1e-5
assert abs(leaky - leaky_constant) > 0.003
compliance_change = 0.10
b = compliance_change * span / 100e6
level = brentq(lambda d: d + b / 2 * (d**2 + 1 / 12), -0.2, 0.2)
for mobility in (one, exponential(p)):
    soft = evolve([5.0], mobility, store=b)[:, -1]
    assert np.max(np.abs(soft - (0.5 - grid + level))) < 2e-5

# ---------------- transient times of the example -------------------------------
fine = np.linspace(0, 1, 4001)
frozen = evolve(fine, one)
varying = evolve(fine, exponential(p))
doubled = evolve(fine, exponential(p), n=240)
fractions = np.array([0.5, 0.9, 0.99])


def reach(curve):
    return np.interp(fractions / 2, curve, fine)


t_frozen, t_varying = reach(frozen[0]), reach(varying[0])
t_anode = reach(-varying[-1])
mesh_shift = np.max(np.abs(reach(doubled[0]) / t_varying - 1))
assert mesh_shift < 1e-3
assert np.all(t_varying < t_frozen) and np.all(t_anode > t_frozen)
assert abs(t_frozen[0] / (PI / 64) - 1) < 5e-3
lead = span * (varying[0] - frozen[0])
hour = 3600.0
frozen_h = t_frozen * unit_time / hour
varying_h = t_varying * unit_time / hour
anode_h = t_anode * unit_time / hour
zero_h = frozen_h * speedup

# ---------------- sizes of neglected effects (rough inputs) --------------------
width, height, gap, k_low = 100e-9, 200e-9, 500e-9, 0.3
heating = rho * j**2 * width * height * gap / (k_low * (width + 0.88 * gap))
heat_of_transport = 0.1 * e
thermal_share = heat_of_transport * heating / T / (F * L)
piezo_per_MPa = 2e-5
piezo_share = piezo_per_MPa * span / 2 / 1e6
vacancy_energy = 1.2 * e
vacancy_share = np.exp(-vacancy_energy / kT) * Omega * B / kT
peak = sigma_T + span / 2
young = 110e9
elastic_share = peak / (2 * young)
surface_energy = 1.5
flaw_radius = 2 * surface_energy / peak

# ---------------- printed numbers ----------------------------------------------
MPa = 1e6
print(f"Temperature: {T:.0f} K; kT = {kT / e:.5f} eV")
print(f"Line length: {L * 1e6:.0f} um; current density: {j / 1e10:.1f} MA/cm2")
print(f"Resistivity: {rho * 1e8:.1f} uOhm cm; |Z*| = {Z:.1f}")
print(f"Atomic volume: {Omega * 1e27:.4f} nm3; modulus B: {B / 1e9:.0f} GPa")
print(f"D at zero stress: {D_zero * 1e4:.1e} cm2/s; initial stress: {sigma_T / MPa:.0f} MPa")
print(f"Wind force F: {F / e * 1e-6:.2e} eV/um; G: {G / 1e12:.3f} MPa/um")
print(f"Current-length product: {j * L / 100:.0f} A/cm")
print(f"End-to-end steady stress difference GL: {span / MPa:.1f} MPa")
print(f"Steady cathode stress: {peak / MPa:.1f} MPa; anode: {(sigma_T - span / 2) / MPa:.1f} MPa")
print(f"p = FL/kT: {p:.4f}; D(initial stress)/D(0): {speedup:.4f}")
print(f"Steady D(cathode)/D(anode): {np.exp(p):.4f}")
print(f"kappa at zero stress: {kappa_zero * 1e4:.3e} cm2/s; at initial stress: {kappa_T * 1e4:.3e} cm2/s")
print(f"Time unit L^2/kappa(initial stress): {unit_time / hour:.1f} h")
print(f"Exchange model, largest steady difference, varying vs constant D: {steady_gap / MPa:.1e} MPa")
print(f"Same difference at 0.1 time unit: {transient_gap / MPa:.2f} MPa")
print(f"Exchange model vs continuum at 0.1 time unit: {hop_error:.1e} of GL")
for m, f in enumerate(fractions):
    print(f"Cathode {100 * f:.0f} % of rise: D(0) {zero_h[m]:.2f} h, frozen D(initial) {frozen_h[m]:.2f} h, local D {varying_h[m]:.2f} h")
    print(f"  anode {100 * f:.0f} % of fall, local D: {anode_h[m]:.2f} h")
print(f"Largest cathode lead of local D over frozen D: {np.max(lead) / MPa:.2f} MPa at {fine[np.argmax(lead)] * unit_time / hour:.1f} h")
print(f"Mesh doubling, largest shift of these cathode times: {100 * mesh_shift:.4f} %")
for t, a, c in zip(gain_times, gain, gain_simulated):
    print(f"First-order gain ds(0)/dp at {t:.2f} time unit: formula {a:.5f}, simulation {c:.5f}")
print(f"Slowest rate, units kappa/L^2: constant D {PI**2:.5f}, local D {slow_exact:.5f}")
print(f"Change of slowest rate: {100 * (slow_exact / PI**2 - 1):.3f} %")
print(f"Slowest rate at p = {strong:.0f}: {slow_rate_bessel(strong):.4f}")
print(f"Control, D on stress term only: cathode {(sigma_T + span * partial) / MPa:.2f} MPa")
print(f"Control, half the initial wind flux passing through: cathode {(sigma_T + span * leaky) / MPa:.2f} MPa with local D, {(sigma_T + span * leaky_constant) / MPa:.2f} MPa with constant D")
print(f"Control, 1/B changing {100 * compliance_change:.0f} % per 100 MPa: b = {b:.4f}, level shift {level * span / MPa:.2f} MPa for either D")
print(f"Heating inputs: width {width * 1e9:.0f} nm, height {height * 1e9:.0f} nm, dielectric {gap * 1e9:.0f} nm, {k_low:.1f} W/(m K)")
print(f"Joule heating, rough estimate with heat leaving through the base only: {heating:.2f} K")
print(f"Thermomigration at this heating (heat of transport {heat_of_transport / e:.1f} eV): {100 * thermal_share:.2f} % of FL")
print(f"Piezoresistance ({piezo_per_MPa:.0e} per MPa): {100 * piezo_share:.2f} % of G at the ends")
print(f"Vacancy storage (formation energy {vacancy_energy / e:.1f} eV): {vacancy_share:.1e} of elastic storage")
print(f"Elastic-energy term, rough estimate for near-hydrostatic stress (Young modulus {young / 1e9:.0f} GPa): {100 * elastic_share:.3f} % of Omega*sigma")
print(f"Flaw radius opening at peak stress (surface energy {surface_energy:.1f} J/m2): {flaw_radius * 1e9:.1f} nm")
print("done: every assertion held")
```

Printed output:

```
Temperature: 573 K; kT = 0.04938 eV
Line length: 30 um; current density: 1.0 MA/cm2
Resistivity: 4.0 uOhm cm; |Z*| = 1.0
Atomic volume: 0.0118 nm3; modulus B: 10 GPa
D at zero stress: 1.0e-12 cm2/s; initial stress: 100 MPa
Wind force F: 4.00e-04 eV/um; G: 5.431 MPa/um
Current-length product: 3000 A/cm
End-to-end steady stress difference GL: 162.9 MPa
Steady cathode stress: 181.5 MPa; anode: 18.5 MPa
p = FL/kT: 0.2430; D(initial stress)/D(0): 1.1609
Steady D(cathode)/D(anode): 1.2751
kappa at zero stress: 1.492e-11 cm2/s; at initial stress: 1.731e-11 cm2/s
Time unit L^2/kappa(initial stress): 144.4 h
Exchange model, largest steady difference, varying vs constant D: 2.6e-10 MPa
Same difference at 0.1 time unit: 0.33 MPa
Exchange model vs continuum at 0.1 time unit: 1.6e-06 of GL
Cathode 50 % of rise: D(0) 8.24 h, frozen D(initial) 7.10 h, local D 7.03 h
  anode 50 % of fall, local D: 7.18 h
Cathode 90 % of rise: D(0) 35.54 h, frozen D(initial) 30.61 h, local D 30.28 h
  anode 90 % of fall, local D: 30.99 h
Cathode 99 % of rise: D(0) 74.64 h, frozen D(initial) 64.30 h, local D 63.94 h
  anode 99 % of fall, local D: 64.81 h
Largest cathode lead of local D over frozen D: 0.32 MPa at 15.1 h
Mesh doubling, largest shift of these cathode times: 0.0135 %
First-order gain ds(0)/dp at 0.03 time unit: formula 0.00340, simulation 0.00340
First-order gain ds(0)/dp at 0.10 time unit: formula 0.00821, simulation 0.00821
First-order gain ds(0)/dp at 0.30 time unit: formula 0.00240, simulation 0.00241
Slowest rate, units kappa/L^2: constant D 9.86960, local D 9.85379
Change of slowest rate: -0.160 %
Slowest rate at p = 3: 7.8045
Control, D on stress term only: cathode 178.36 MPa
Control, half the initial wind flux passing through: cathode 141.53 MPa with local D, 140.73 MPa with constant D
Control, 1/B changing 10 % per 100 MPa: b = 0.1629, level shift -1.11 MPa for either D
Heating inputs: width 100 nm, height 200 nm, dielectric 500 nm, 0.3 W/(m K)
Joule heating, rough estimate with heat leaving through the base only: 0.25 K
Thermomigration at this heating (heat of transport 0.1 eV): 0.36 % of FL
Piezoresistance (2e-05 per MPa): 0.16 % of G at the ends
Vacancy storage (formation energy 1.2 eV): 4.2e-10 of elastic storage
Elastic-energy term, rough estimate for near-hydrostatic stress (Young modulus 110 GPa): 0.082 % of Omega*sigma
Flaw radius opening at peak stress (surface energy 1.5 J/m2): 16.5 nm
done: every assertion held
```
